# Equal biaxial stress and slip systems in c-plane nitride films: a program that tests the result

```python
"""
Result under test: in a c-plane wurtzite film under equal biaxial stress s,
the resolved shear stress on a slip system is
    tau = -s * n_z * beta_z = -s * l * w / (|g| |b|),
so glide is driven only if the plane is inclined to c (l != 0, not vertical)
and the Burgers vector has a c component (w != 0).
Symbols: n = unit plane normal, beta = unit slip direction, b = Burgers
vector = u a1 + v a2 + w c, g = reciprocal vector of plane (h k l),
e = equal in-plane elastic strain, gamma = slip shear, W = energy density,
m = |tau/s|. Stresses in GPa, lengths in nm; GPa nm = N/m, GPa nm^2 = nN.
All material parameters are round model values.
"""
import itertools
import numpy as np
from scipy import constants
from scipy.optimize import brentq

# ---------- inputs ----------
a, c = 0.32, 0.52
C11, C12, C13, C33, C44 = 370.0, 140.0, 100.0, 390.0, 100.0
e = -0.01
thickness = 100.0
z = np.array([0.0, 0.0, 1.0])
identity = np.eye(3)

# ---------- full stiffness tensor ----------
voigt = np.zeros((6, 6))
voigt[:3, :3] = [[C11, C12, C13], [C12, C11, C13], [C13, C13, C33]]
voigt[3, 3] = voigt[4, 4] = C44
voigt[5, 5] = (C11 - C12) / 2
index = np.array([[0, 5, 4], [5, 1, 3], [4, 3, 2]])
C = np.zeros((3, 3, 3, 3))
for i, j, k, l in itertools.product(range(3), repeat=4):
    C[i, j, k, l] = voigt[index[i, j], index[k, l]]


def film_state(imposed, normal=z, extra_stress=None):
    """Relax the free surface: add sym(d normal) until traction vanishes."""
    extra = np.zeros((3, 3)) if extra_stress is None else extra_stress
    acoustic = np.einsum('ijkl,j,l->ik', C, normal, normal)
    trial = np.einsum('ijkl,kl->ij', C, imposed) + extra
    d = np.linalg.solve(acoustic, -trial @ normal)
    strain = imposed + (np.outer(d, normal) + np.outer(normal, d)) / 2
    stress = np.einsum('ijkl,kl->ij', C, strain) + extra
    energy = 0.5 * np.einsum('ijkl,ij,kl->', C, strain, strain)
    return strain, stress, energy


misfit = e * (identity - np.outer(z, z))
strain, sigma, W0 = film_state(misfit)
modulus = C11 + C12 - 2 * C13**2 / C33
s = modulus * e
assert np.allclose(sigma, np.diag([s, s, 0.0]), atol=1e-12)
assert np.isclose(strain[2, 2], -2 * C13 / C33 * e, rtol=1e-12)

# ---------- lattice and slip systems ----------
lattice = np.array([[a, 0, 0], [-a / 2, a * np.sqrt(3) / 2, 0], [0, 0, c]])
reciprocal = np.linalg.inv(lattice).T


def unit(vector):
    return vector / np.linalg.norm(vector)


def plane_normal(hkl):
    return unit(np.array(hkl) @ reciprocal)


def burgers(uvw):
    return np.array(uvw) @ lattice


def resolved(stress, hkl, uvw):
    return plane_normal(hkl) @ stress @ unit(burgers(uvw))


def family(h, k, l):
    """Equivalent planes, one of each pair of opposite normals."""
    found = set()
    for p in itertools.permutations((h, k, -h - k)):
        for sign in (1, -1):
            plane = (sign * p[0], sign * p[1], l)
            if l > 0 or plane > (0, 0, 0):
                found.add(plane)
    return sorted(found)


a_type = [(1, 0, 0), (0, 1, 0), (1, 1, 0)]
c_type = [(0, 0, 1)]
ac_type = [(q * u, q * v, 1) for u, v, _ in a_type for q in (1, -1)]
types = {'a': a_type, 'c': c_type, 'a+c': ac_type}
families = {'basal {0001}': (0, 0, 1), 'prism {10-10}': (1, 0, 0),
            'prism {11-20}': (1, 1, 0), 'pyram {10-11}': (1, 0, 1),
            'pyram {10-12}': (1, 0, 2), 'pyram {11-21}': (1, 1, 1),
            'pyram {11-22}': (1, 1, 2)}
assert len(family(1, 0, 0)) == 3 and len(family(1, 1, 2)) == 6

table, flat_systems = [], []
for name, indices in families.items():
    for kind, vectors in types.items():
        systems = [(p, q) for p in family(*indices) for q in vectors
                   if np.dot(p, q) == 0]
        if not systems:
            continue
        factors = [abs(resolved(sigma, p, q) / s) for p, q in systems]
        assert np.ptp(factors) < 1e-12
        table.append((name, kind, len(systems), max(factors)))
        driven = name.startswith('pyram') and kind == 'a+c'
        assert (max(factors) > 0.1) if driven else (max(factors) < 1e-12)
        if not name.startswith('pyram'):
            flat_systems += systems

# integer formula against tensor contraction, for many planes and vectors
sweep_count = 0
triples = [t for t in itertools.product(range(-2, 3), repeat=3) if any(t)]
for (h, k, l), (u, v, w) in itertools.product(triples, repeat=2):
    if h * u + k * v + l * w != 0:
        continue
    g_length = np.sqrt(4 * (h*h + h*k + k*k) / (3 * a*a) + l*l / c**2)
    b_length = np.sqrt(a*a * (u*u + v*v - u*v) + w*w * c*c)
    formula = -s * l * w / (g_length * b_length)
    assert abs(resolved(sigma, (h, k, l), (u, v, w)) - formula) < 1e-11
    sweep_count += 1


# ---------- energy under slip ----------
def slip_tensor(hkl, uvw):
    n, beta = plane_normal(hkl), unit(burgers(uvw))
    return (np.outer(n, beta) + np.outer(beta, n)) / 2


def energy_after(gamma, hkl, uvw):
    return film_state(misfit - gamma * slip_tensor(hkl, uvw))[2]


basal = ((0, 0, 1), (1, 0, 0))
prism = ((1, 0, 0), (0, 1, 0))
pyram_a = ((1, 0, 1), (0, 1, 0))
best_systems = [(p, q) for p in family(1, 1, 2) for q in ac_type
                if np.dot(p, q) == 0]
best = best_systems[0]
for system in flat_systems + [pyram_a] + best_systems:
    step = 1e-3
    slope = (energy_after(step, *system) - energy_after(-step, *system))
    assert abs(-slope / (2 * step) - resolved(sigma, *system)) < 1e-9
gamma_test = 0.01
change = {name: energy_after(gamma_test, *system) - W0 for name, system in
          [('basal a', basal), ('prismatic a', prism),
           ('pyramidal {11-22} a+c', best)]}
assert abs(change['basal a']) < 1e-13
assert np.isclose(change['prismatic a'],
                  (C11 - C12) / 4 * gamma_test**2, rtol=1e-9)
assert change['pyramidal {11-22} a+c'] < 0

# ---------- forces on dislocation lines ----------
rng = np.random.default_rng(4)
for system in flat_systems + [pyram_a] + best_systems:
    n, b = plane_normal(system[0]), burgers(system[1])
    for _ in range(4):
        xi = unit(np.cross(n, rng.normal(size=3)))
        glide_force = np.cross(sigma @ b, xi) @ np.cross(n, xi)
        expected = resolved(sigma, *system) * np.linalg.norm(b)
        assert abs(glide_force - expected) < 1e-11
interface_force = np.cross(sigma @ burgers((1, 0, 0)), [0.0, 1.0, 0.0])
assert np.linalg.norm(interface_force[:2]) < 1e-12
assert np.isclose(abs(interface_force[2]), abs(s) * a)

# ---------- best system, misfit line, complete relief ----------
n_best, b_best = plane_normal(best[0]), burgers(best[1])
b_size = np.linalg.norm(b_best)
tau_best = abs(resolved(sigma, *best))
m_best = tau_best / abs(s)
assert np.isclose(m_best, a * c / (a * a + c * c), rtol=1e-12)
angle = np.arccos(n_best[2])
line = unit(np.cross(n_best, z))
b_in_plane = abs(b_best @ np.cross(z, line))
assert abs(b_best @ line) < 1e-12 and np.isclose(b_in_plane, a)
work_line = tau_best * b_size * thickness / np.sin(angle)
assert np.isclose(work_line, abs(s) * thickness * a, rtol=1e-12)

gamma_full = -e / (3 * m_best)
total_slip = gamma_full * sum(slip_tensor(*q) for q in best_systems)
assert np.allclose(total_slip[:2, :2], e * np.eye(2), atol=1e-14)
W_relieved = film_state(misfit - total_slip)[2]
assert W_relieved < 1e-20
# two opposite plane variants share each line direction
spacing = b_size / (gamma_full * np.sin(angle)) / 2
assert np.isclose(spacing, 3 * a / (2 * abs(e)), rtol=1e-12)

# ---------- neglected effects ----------
miscut_deg = 0.5
delta = np.radians(miscut_deg)
tilted = np.array([np.sin(delta), 0.0, np.cos(delta)])
sigma_cut = film_state(e * (identity - np.outer(tilted, tilted)), tilted)[1]
tau_cut_basal = max(abs(resolved(sigma_cut, (0, 0, 1), q)) for q in a_type)
tau_cut_prism_a = max(abs(resolved(sigma_cut, p, q))
                      for p in family(1, 0, 0) for q in a_type
                      if np.dot(p, q) == 0)
tau_cut_prism_c = max(abs(resolved(sigma_cut, p, (0, 0, 1)))
                      for p in family(1, 0, 0) + family(1, 1, 0))
assert np.isclose(tau_cut_basal, abs(s) * np.sin(delta) * np.cos(delta),
                  rtol=0.01)  # elastic anisotropy enters at higher order

inequality = 0.05
sigma_uneq = np.diag([s * (1 + inequality / 2), s * (1 - inequality / 2), 0])
tau_uneq = max(abs(resolved(sigma_uneq, *q)) for q in flat_systems)
assert np.isclose(tau_uneq, np.sqrt(3) / 4 * inequality * abs(s))
assert abs(resolved(sigma_uneq, *basal)) < 1e-12

transfer_ratio = 5.0
tau_edge = abs(s) / transfer_ratio  # if all of |s| h transfers within 5 h

expansion_difference, cooling = 1e-6, 700.0
thermal_strain = expansion_difference * cooling
thermal_stress = modulus * thermal_strain

field_MV_cm, e31, e33 = 1.0, -0.4, 0.7
field_stress = -np.diag([e31, e31, e33]) * field_MV_cm * 1e8 / 1e9
sigma_field = film_state(misfit, extra_stress=field_stress)[1]
assert max(abs(resolved(sigma_field, *q)) for q in flat_systems) < 1e-12
field_shift = sigma_field[0, 0] - s

a_strained, c_strained = a * (1 + e), c * (1 + strain[2, 2])
m_strained = a_strained * c_strained / (a_strained**2 + c_strained**2)

shear_modulus, poisson = 100.0, 0.25
prefactor = shear_modulus * b_size**2 / (4 * np.pi * (1 - poisson))
line_energy = prefactor * np.log(thickness / b_size)


def net_gain(h):
    return abs(s) * a * h - prefactor * np.log(h / b_size)


h_break = brentq(net_gain, prefactor / (abs(s) * a), thickness)
assert net_gain(0.9 * h_break) < 0 < net_gain(1.1 * h_break)

barrier = 3.0
activation_volume = a * a * b_size
stress_work = tau_best * activation_volume * 1e-18 / constants.e
k_eV = constants.k / constants.e
boltzmann = {T: np.exp(-(barrier - stress_work) / (k_eV * T))
             for T in (1000.0, 300.0)}

# ---------- output ----------
print(f"a, c: {a:.2f}, {c:.2f} nm; thickness: {thickness:.0f} nm")
print(f"C11 C12 C13 C33 C44: {C11:.0f} {C12:.0f} {C13:.0f} "
      f"{C33:.0f} {C44:.0f} GPa")
print(f"in-plane strain e: {100*e:.2f} %")
print(f"out-of-plane strain: {100*strain[2, 2]:.3f} %")
print(f"biaxial modulus: {modulus:.1f} GPa")
print(f"biaxial stress s: {s:.3f} GPa")
print("slip family, Burgers type, number of systems, |tau/s|:")
for name, kind, count, factor in table:
    print(f"  {name}, {kind}: {count}, {factor:.4f}")
print(f"plane/vector pairs in index sweep: {sweep_count}")
print(f"elastic energy before slip: {1000*W0:.2f} MJ/m3")
print(f"energy change at slip shear {gamma_test:.2f}:")
for name, value in change.items():
    print(f"  {name}: {1000*value + 0.0:.2f} MJ/m3")
print(f"climb force in film, a-type edge parallel to interface: "
      f"{abs(interface_force[2]):.3f} N/m")
print(f"{{11-22}} plane angle to c-plane: {np.degrees(angle):.2f} deg")
print(f"a+c Burgers length: {b_size:.4f} nm")
print(f"in-plane edge component: {b_in_plane:.3f} nm")
print(f"{{11-22}} resolved shear: {tau_best:.3f} GPa")
print(f"work per length of misfit line: {work_line:.1f} nN")
print(f"slip per variant for full relief: {gamma_full:.5f}")
print(f"line spacing for full relief: {spacing:.1f} nm")
print(f"miscut: {miscut_deg:.1f} deg")
print(f"  basal shear: {1000*tau_cut_basal:.1f} MPa")
print(f"  largest prismatic shear, b=c: {1000*tau_cut_prism_c:.1f} MPa")
print(f"  prismatic shear, b=a: {1000*tau_cut_prism_a:.3f} MPa")
print(f"stress inequality {100*inequality:.0f} %: "
      f"prismatic shear {1000*tau_uneq:.1f} MPa")
print(f"edge, if all load transfers over {transfer_ratio:.0f} h: "
      f"mean basal shear {tau_edge:.3f} GPa")
print(f"thermal: {expansion_difference:.0e} /K x {cooling:.0f} K")
print(f"  strain {100*thermal_strain:.3f} %, "
      f"stress size {thermal_stress:.3f} GPa")
print(f"field {field_MV_cm:.0f} MV/cm, e31 {e31:.1f}, e33 {e33:.1f} C/m2: "
      f"s shift {field_shift:.3f} GPa")
print(f"{{11-22}} |tau/s| with strained c/a: {m_strained:.4f}")
print(f"line energy inputs: G {shear_modulus:.0f} GPa, nu {poisson:.2f}")
print(f"  line energy at film thickness: {line_energy:.1f} nN")
print(f"  break-even thickness, rough: {h_break:.1f} nm")
print(f"glide barrier (illustrative): {barrier:.1f} eV")
print(f"  activation volume: {activation_volume:.4f} nm3")
print(f"  work of stress on it: {stress_work:.2f} eV")
for T, value in boltzmann.items():
    print(f"  Boltzmann factor at {T:.0f} K: {value:.1e}")
print("all tests passed")
```

Output:

```
a, c: 0.32, 0.52 nm; thickness: 100 nm
C11 C12 C13 C33 C44: 370 140 100 390 100 GPa
in-plane strain e: -1.00 %
out-of-plane strain: 0.513 %
biaxial modulus: 458.7 GPa
biaxial stress s: -4.587 GPa
slip family, Burgers type, number of systems, |tau/s|:
  basal {0001}, a: 3, 0.0000
  prism {10-10}, a: 3, 0.0000
  prism {10-10}, c: 3, 0.0000
  prism {10-10}, a+c: 6, 0.0000
  prism {11-20}, c: 3, 0.0000
  pyram {10-11}, a: 6, 0.0000
  pyram {10-11}, a+c: 12, 0.4005
  pyram {10-12}, a: 6, 0.0000
  pyram {11-21}, a+c: 12, 0.2505
  pyram {11-22}, a+c: 6, 0.4464
plane/vector pairs in index sweep: 2064
elastic energy before slip: 45.87 MJ/m3
energy change at slip shear 0.01:
  basal a: 0.00 MJ/m3
  prismatic a: 5.75 MJ/m3
  pyramidal {11-22} a+c: -17.04 MJ/m3
climb force in film, a-type edge parallel to interface: 1.468 N/m
{11-22} plane angle to c-plane: 58.39 deg
a+c Burgers length: 0.6106 nm
in-plane edge component: 0.320 nm
{11-22} resolved shear: 2.047 GPa
work per length of misfit line: 146.8 nN
slip per variant for full relief: 0.00747
line spacing for full relief: 48.0 nm
miscut: 0.5 deg
  basal shear: 40.0 MPa
  largest prismatic shear, b=c: 40.0 MPa
  prismatic shear, b=a: 0.233 MPa
stress inequality 5 %: prismatic shear 99.3 MPa
edge, if all load transfers over 5 h: mean basal shear 0.917 GPa
thermal: 1e-06 /K x 700 K
  strain 0.070 %, stress size 0.321 GPa
field 1 MV/cm, e31 -0.4, e33 0.7 C/m2: s shift 0.058 GPa
{11-22} |tau/s| with strained c/a: 0.4433
line energy inputs: G 100 GPa, nu 0.25
  line energy at film thickness: 20.2 nN
  break-even thickness, rough: 6.3 nm
glide barrier (illustrative): 3.0 eV
  activation volume: 0.0625 nm3
  work of stress on it: 0.80 eV
  Boltzmann factor at 1000 K: 8.1e-12
  Boltzmann factor at 300 K: 1.1e-37
all tests passed
```
